# Extracting the coupling of an AlN resonator from its two resonances: test program

```python
"""Coupling of an ideal thickness-mode piezoelectric plate from two resonances.

Result under test:
    kt2 = X cot X,  X = (pi/2) fs/fp,
equivalently kt2 = (pi/2)(fs/fp) tan((pi/2)(fp-fs)/fp).
fs, fp : series resonance (zero impedance), parallel resonance (pole)
kt2    : e^2/(eps cD), e piezoelectric constant, eps clamped permittivity,
         cD = cE + e^2/eps stiffness at constant electric displacement
The independent road is a Galerkin solution for displacement and potential,
built from the enthalpy density cE u'^2/2 + e u' phi' - eps phi'^2/2.
"""
import numpy as np
from numpy.polynomial import Legendre
from numpy.polynomial.legendre import leggauss
from scipy.constants import epsilon_0, physical_constants, elementary_charge
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar


def coupling(f_series, f_parallel):
    x = 0.5 * np.pi * f_series / f_parallel
    return x / np.tan(x)


class Plate:
    """Galerkin plate; all quantities in SI units, per unit electrode area."""

    def __init__(self, kt2, c_d, eps, rho, thickness, face_mass=0.0, order=16):
        piezo = np.sqrt(kt2 * eps * c_d)
        c_e = c_d - piezo**2 / eps
        x, w = leggauss(order + 4)
        u_basis = [Legendre.basis(n) for n in range(order + 1)]
        # potentials vanishing on both electrodes, then one with unit voltage
        p_basis = [Legendre.basis(n + 2) - Legendre.basis(n)
                   for n in range(order - 1)]
        p_basis.append(Legendre([0.0, 0.5]))
        u = np.array([b(x) for b in u_basis])
        du = np.array([b.deriv()(x) for b in u_basis])
        dp = np.array([b.deriv()(x) * np.ones_like(x) for b in p_basis])
        half = thickness / 2
        self.kuu = c_e * (du * w) @ du.T / half
        self.kup = piezo * (du * w) @ dp.T / half
        self.kpp = eps * (dp * w) @ dp.T / half
        self.mass = rho * (u * w) @ u.T * half
        for face in (-1.0, 1.0):
            value = np.array([b(face) for b in u_basis])
            self.mass += face_mass * np.outer(value, value)

    def stiffness(self, n_potentials):
        if n_potentials == 0:
            return self.kuu
        kup = self.kup[:, :n_potentials]
        kpp = self.kpp[:n_potentials, :n_potentials]
        return self.kuu + kup @ np.linalg.solve(kpp, kup.T)

    def frequency(self, condition):
        total = self.kpp.shape[0]
        count = {"short": total - 1, "open": total, "zero field": 0}[condition]
        k = self.stiffness(count)
        values = eigh((k + k.T) / 2, self.mass, eigvals_only=True)
        return np.sqrt(values[1]) / (2 * np.pi)  # values[0] is rigid motion

    def charge_per_volt(self, frequency):
        k = self.stiffness(self.kpp.shape[0] - 1)
        dynamic = k - (2 * np.pi * frequency)**2 * self.mass
        drive = self.kup[:, -1]
        return self.kpp[-1, -1] + drive @ np.linalg.solve(dynamic, drive)


# Given data and extraction
GHz = 1e9
fs, fp = 5.00 * GHz, 5.15 * GHz
xs = 0.5 * np.pi * fs / fp
delta = 0.5 * np.pi * (fp - fs) / fp
kt2 = coupling(fs, fp)
tangent_form = 0.5 * np.pi * fs / fp * np.tan(delta)
small_gap = np.pi**2 / 4 * (fs / fp) * (1 - fs / fp)
assert abs(kt2 - 0.070) < 0.0005
assert abs(kt2 - tangent_form) < 1e-13
assert abs(kt2 / small_gap - 1 - delta**2 / 3) < 2e-6

# Rough typical AlN values; they do not enter the extraction
c_d, rho, eps_r = 420e9, 3260.0, 10.0
eps = eps_r * epsilon_0
speed = np.sqrt(c_d / rho)
thickness = speed / (2 * fp)
piezo = np.sqrt(kt2 * eps * c_d)

# Atomic-unit form of the coupling
bohr = physical_constants["Bohr radius"][0]
hartree = physical_constants["Hartree energy"][0]
piezo_au = piezo * bohr**2 / elementary_charge
c_d_au = c_d * bohr**3 / hartree
assert abs(4 * np.pi * piezo_au**2 / (eps_r * c_d_au) / kt2 - 1) < 1e-7

# Resonances from the field equations
plate = Plate(kt2, c_d, eps, rho, thickness)
fs_num, fp_num = plate.frequency("short"), plate.frequency("open")
f_zero_field = plate.frequency("zero field")
assert abs(fs_num / fs - 1) < 1e-8
assert abs(fp_num / fp - 1) < 1e-8
assert abs(f_zero_field / (fp * np.sqrt(1 - kt2)) - 1) < 1e-8
assert f_zero_field < fs_num

# Extraction at weak and strong coupling
for true_kt2 in (0.02, 0.30, 0.60):
    trial = Plate(true_kt2, c_d, eps, rho, thickness)
    found = coupling(trial.frequency("short"), trial.frequency("open"))
    assert abs(found - true_kt2) < 1e-7

# Driven response against the impedance formula
c0 = eps / thickness
for f in np.array([0.5, 3.0, 4.9, 5.1, 5.4, 9.0]) * GHz:
    x = 0.5 * np.pi * f / fp
    predicted = c0 / (1 - kt2 * np.tan(x) / x)
    assert abs(plate.charge_per_volt(f) / predicted - 1) < 1e-6

# Sensitivity and uniqueness
slope_s = 0.5 * np.pi / fp * (1 / np.tan(xs) - xs / np.sin(xs)**2)
slope_p = -fs / fp * slope_s
h = 1e5
fd_s = (coupling(fs + h, fp) - coupling(fs - h, fp)) / (2 * h)
fd_p = (coupling(fs, fp + h) - coupling(fs, fp - h)) / (2 * h)
assert abs(fd_s / slope_s - 1) < 1e-6
assert abs(fd_p / slope_p - 1) < 1e-6
ratios = np.linspace(0.001, 0.999, 500)
assert np.all(np.diff(coupling(ratios, 1.0)) < 0)
half_digit = 0.005 * GHz
kt2_low = coupling(fs + half_digit, fp - half_digit)
kt2_high = coupling(fs - half_digit, fp + half_digit)

# Aluminium electrodes as pure mass; rough density
electrode_thickness, electrode_density = 100e-9, 2700.0
face_mass = electrode_thickness * electrode_density
load_p = face_mass * 2 * np.pi * fp / (rho * speed)
load_s = load_p * fs / fp
xp_loaded = np.arctan(1 / load_p)
xs_loaded = xp_loaded * fs / fp
kt2_loaded = xs_loaded * (1 / np.tan(xs_loaded) - load_s)
thickness_loaded = xp_loaded * speed / (np.pi * fp)
loaded = Plate(kt2_loaded, c_d, eps, rho, thickness_loaded, face_mass)
assert abs(loaded.frequency("short") / fs - 1) < 1e-8
assert abs(loaded.frequency("open") / fp - 1) < 1e-8

# Stray capacitance in parallel with the plate
stray = 0.05


def total_zero(f):
    x = 0.5 * np.pi * f / fp
    return 1 - kt2 * np.tan(x) / x + 1 / stray


fp_stray = brentq(total_zero, fs, fp * (1 - 1e-9), xtol=1e-3)
kt2_stray = coupling(fs, fp_stray)
assert abs(plate.charge_per_volt(fp_stray) / (-stray * c0) - 1) < 1e-5

# Mechanical loss: cD becomes complex, e and eps stay real
quality = 1000.0


def lossy_impedance(f_ghz):
    factor = 1 + 1j / quality
    x = 0.5 * np.pi * f_ghz * GHz / fp / np.sqrt(factor)
    return abs((1 - kt2 / factor * np.tan(x) / x) / f_ghz)


options = {"xatol": 1e-9}
fs_loss = minimize_scalar(lossy_impedance, bounds=(4.99, 5.01),
                          method="bounded", options=options).x
fp_loss = minimize_scalar(lambda f: 1 / lossy_impedance(f),
                          bounds=(5.14, 5.16), method="bounded",
                          options=options).x
kt2_loss = coupling(fs_loss, fp_loss)
assert abs(kt2_loss - kt2) < 5e-4

# Temperature: rough common frequency coefficient
temperature_coefficient = -25e-6
common = 1 + 100 * temperature_coefficient
assert abs(coupling(fs * common, fp * common) - kt2) < 1e-12
kt2_drift = coupling(fs, fp * (1 + 10 * temperature_coefficient))

print("GIVEN AND EXTRACTED")
print(f"series resonance fs = {fs/GHz:.2f} GHz")
print(f"parallel resonance fp = {fp/GHz:.2f} GHz")
print(f"ratio fs/fp = {fs/fp:.6f}")
print(f"relative gap (fp-fs)/fp = {(fp-fs)/fp:.6f}")
print(f"phase Xs = {xs:.6f} rad")
print(f"complement delta = {delta:.6f} rad")
print(f"tan(delta) = {np.tan(delta):.6f}")
print(f"kt2 = {kt2:.5f} = {100*kt2:.2f} percent")
print(f"small-gap kt2 = {100*small_gap:.3f} percent")
print(f"e^2/(eps cE) = {100*kt2/(1-kt2):.2f} percent")
print(f"1-(fs/fp)^2 = {100*(1-(fs/fp)**2):.2f} percent")
print("PLATE WITH ROUGH AlN VALUES")
print(f"stiffness cD = {c_d/1e9:.0f} GPa")
print(f"density = {rho:.0f} kg/m3")
print(f"relative clamped permittivity = {eps_r:.1f}")
print(f"sound speed = {speed:.0f} m/s")
print(f"thickness = {thickness*1e9:.0f} nm")
print(f"implied piezoelectric constant = {piezo:.2f} C/m2")
print(f"Galerkin short-circuit frequency = {fs_num/GHz:.6f} GHz")
print(f"Galerkin open-circuit frequency = {fp_num/GHz:.6f} GHz")
print(f"Galerkin zero-field frequency = {f_zero_field/GHz:.4f} GHz")
print("SENSITIVITY AND NEGLECTED EFFECTS")
print(f"slope with fs = {slope_s*1e8:.4f} percentage points/MHz")
print(f"slope with fp = {slope_p*1e8:.4f} percentage points/MHz")
print(f"frequency rounding = +/- {half_digit/1e6:.0f} MHz each")
print(f"kt2 range from rounding = {100*kt2_low:.2f} to {100*kt2_high:.2f} percent")
print(f"Al electrode thickness, each face = {electrode_thickness*1e9:.0f} nm")
print(f"Al density (rough) = {electrode_density:.0f} kg/m3")
print(f"electrode load g at fp = {load_p:.4f}")
print(f"loaded phases Xp, Xs = {xp_loaded:.5f}, {xs_loaded:.5f} rad")
print(f"electrode load g at fs = {load_s:.4f}")
print(f"kt2 corrected for electrode mass = {100*kt2_loaded:.2f} percent")
print(f"AlN thickness with electrodes = {thickness_loaded*1e9:.0f} nm")
print(f"stray capacitance = {100*stray:.0f} percent of C0")
print(f"fp with stray capacitance = {fp_stray/GHz:.4f} GHz")
print(f"apparent kt2 with stray capacitance = {100*kt2_stray:.2f} percent")
print(f"assumed quality factor = {quality:.0f}")
print(f"apparent kt2 with loss = {100*kt2_loss:.3f} percent")
print(f"temperature coefficient (rough) = {temperature_coefficient*1e6:.0f} ppm/K")
print(f"fs shift for 100 K = {fs*(common-1)/1e6:.1f} MHz")
print(f"apparent kt2, fp read 10 K hotter = {100*kt2_drift:.2f} percent")
print("all good")
```

Printed output:

```
GIVEN AND EXTRACTED
series resonance fs = 5.00 GHz
parallel resonance fp = 5.15 GHz
ratio fs/fp = 0.970874
relative gap (fp-fs)/fp = 0.029126
phase Xs = 1.525045 rad
complement delta = 0.045751 rad
tan(delta) = 0.045783
kt2 = 0.06982 = 6.98 percent
small-gap kt2 = 6.977 percent
e^2/(eps cE) = 7.51 percent
1-(fs/fp)^2 = 5.74 percent
PLATE WITH ROUGH AlN VALUES
stiffness cD = 420 GPa
density = 3260 kg/m3
relative clamped permittivity = 10.0
sound speed = 11351 m/s
thickness = 1102 nm
implied piezoelectric constant = 1.61 C/m2
Galerkin short-circuit frequency = 5.000000 GHz
Galerkin open-circuit frequency = 5.150000 GHz
Galerkin zero-field frequency = 4.9670 GHz
SENSITIVITY AND NEGLECTED EFFECTS
slope with fs = -0.0452 percentage points/MHz
slope with fp = 0.0439 percentage points/MHz
frequency rounding = +/- 5 MHz each
kt2 range from rounding = 6.54 to 7.43 percent
Al electrode thickness, each face = 100 nm
Al density (rough) = 2700 kg/m3
electrode load g at fp = 0.2361
loaded phases Xp, Xs = 1.33893, 1.29993 rad
electrode load g at fs = 0.2292
kt2 corrected for electrode mass = 6.30 percent
AlN thickness with electrodes = 939 nm
stray capacitance = 5 percent of C0
fp with stray capacitance = 5.1431 GHz
apparent kt2 with stray capacitance = 6.68 percent
assumed quality factor = 1000
apparent kt2 with loss = 6.986 percent
temperature coefficient (rough) = -25 ppm/K
fs shift for 100 K = -12.5 MHz
apparent kt2, fp read 10 K hotter = 6.93 percent
all good
```
